# Elastic acoustic phonon scattering in a Kane band with Bloch overlap

## Definitions and conventions

The energy $E$ of a conduction electron is measured from the band edge, $m$ is the mass at the edge, and $E_g$ is the gap. With $\hbar=1$ the isotropic Kane band is

$$\frac{k^2}{2m}=\gamma(E)=E(1+\alpha E),\qquad \alpha=\frac1{E_g},\qquad x=\alpha E .$$

The crystal has mass density $\rho$, volume $V$, longitudinal sound speed $v$ and longitudinal elastic constant $c_l=\rho v^2$. A local relative volume change $\nabla\cdot\mathbf u$ shifts the electron energy by $\Xi\,\nabla\cdot\mathbf u$.

$W(E)$ is the total rate at which an electron of energy $E$ is scattered out of its state by longitudinal acoustic phonons, absorption and emission together. The result derived below is

$$W(E)=\frac{\Xi^2k_BT\,(2m)^{3/2}}{2\pi c_l}\sqrt{\gamma}\,(1+2x)\,F(x),\qquad
F(x)=\frac{(1+x)^2+x^2/3}{(1+2x)^2}. \tag{1}$$

In SI units, with $m$ in kilograms, the right side of $W$ is divided by $\hbar^4$. $F$ is the squared overlap of the initial and final Bloch functions, averaged over final directions. Omitting the overlap means setting $F=1$ while keeping the Kane density of states. The rate so obtained is called $W_0$, and $W_0/W=1/F$.

Three assumptions define the model:

- The band is built from one $s$ and three $p$ functions. Spin-orbit splitting, the free-electron kinetic term and remote bands are left out.
- The dilation shifts $s$ and $p$ functions by the same energy, and shear strain does not act on the $p$ functions. The gap is then independent of strain, which is a simplification: real gaps do change with volume.
- The phonon energy is small compared with both $E$ and $k_BT$.

The first two are relaxed in part further on.

## The band and its Bloch functions

For a given $\mathbf k$, form the $p$ function that points along $\mathbf k$, $|p_{\mathbf k}\rangle=\sum_i\hat k_i|p_i\rangle$. The momentum coupling $P$ connects $|s\rangle$ to this combination and not to the two perpendicular ones. With energies counted from the valence edge, the coupled block is

$$H=\begin{pmatrix}E_g & iPk\\ -iPk & 0\end{pmatrix}.$$

The conduction eigenvalue is $E_g+E$, and the determinant condition gives

$$E(E_g+E)=P^2k^2 .$$

Near the edge this becomes $E\simeq P^2k^2/E_g$, which must equal $k^2/2m$. Hence $P^2=E_g/2m$. Dividing the determinant condition by $E_g$ then gives $E(1+E/E_g)=k^2/2m$, so in this model $\alpha=1/E_g$ is derived and is not a free parameter.

Let the eigenvector have components $(a,b)$. Its first row reads $-Ea+iPkb=0$, so $b=-iEa/(Pk)$ and

$$\frac{|b|^2}{|a|^2}=\frac{E^2}{P^2k^2}=\frac{E}{E_g+E}=\frac{x}{1+x}.$$

Normalization fixes the $s$ weight $A=|a|^2$ and the $p$ weight $C=|b|^2$:

$$A=\frac{1+x}{1+2x},\qquad C=\frac{x}{1+2x},\qquad A+C=1. \tag{2}$$

At the edge the state is purely $s$-like. As $E$ grows, the two weights approach one half each.

## The overlap for elastic scattering

The acoustic potential varies slowly over a unit cell. Its matrix element between two Bloch states is therefore the Fourier component of the potential times the overlap of the cell-periodic parts. With real $a$ and $\sqrt C=|b|$, these parts are $a|s\rangle-i\sqrt C\,|p_{\mathbf k}\rangle$. In an elastic event $a$ and $C$ are the same before and after. The phases $-i$ cancel in the product, and $\langle p_{\mathbf k'}|p_{\mathbf k}\rangle=\hat{\mathbf k}'\cdot\hat{\mathbf k}=\cos\theta$. Thus

$$G(\theta)=(A+C\cos\theta)^2 . \tag{3}$$

Spin is unchanged in this model, so the sum over final spin adds no factor. Forward scattering has $G=1$. Backward scattering has $G=(A-C)^2=1/(1+2x)^2$, because the $p$ part reverses with $\mathbf k$ while the $s$ part does not.

In the average over the sphere, $\langle\cos\theta\rangle=0$ and $\langle\cos^2\theta\rangle=1/3$. The cross term drops out:

$$F=\langle G\rangle=A^2+\frac{C^2}{3}=\frac{(1+x)^2+x^2/3}{(1+2x)^2}. \tag{4}$$

## The phonon coupling

Write the longitudinal displacement as

$$\mathbf u=\sum_{\mathbf q}U_q\,\hat{\mathbf q}\left(b_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+b^\dagger_{\mathbf q}e^{-i\mathbf q\cdot\mathbf r}\right),\qquad \omega=vq .$$

The amplitude $U_q$ follows from the energy of one mode. Its mean kinetic energy is $\tfrac12\rho V\omega^2U_q^2(2N+1)$, where $N$ is the phonon occupation. For an oscillator this is half the total energy, $\tfrac12\omega(N+\tfrac12)$. Equating the two gives $U_q^2=1/(2\rho V\omega)$.

The divergence brings down a factor $\pm iq$. Without the Bloch overlap, the squared matrix elements are

$$\frac{\Xi^2q^2}{2\rho V\omega}\times\begin{cases}N & \text{absorption}\\ N+1 & \text{emission.}\end{cases}$$

A transition from $\mathbf k$ to $\mathbf k'$ can absorb the phonon $\mathbf k'-\mathbf k$ or emit the phonon $\mathbf k-\mathbf k'$. Both have the same $q$. If the phonon energy is dropped from energy conservation, the two contributions add, with

$$2N+1=\coth\frac{\omega}{2k_BT}=\frac{2k_BT}{\omega}\left[1+\frac{1}{12}\left(\frac{\omega}{k_BT}\right)^2+\dots\right].$$

Keeping the leading term and using $\omega=vq$,

$$\frac{\Xi^2q^2}{2\rho V\omega}\,\frac{2k_BT}{\omega}=\frac{\Xi^2k_BT}{\rho v^2V}=\frac{\Xi^2k_BT}{c_lV}. \tag{5}$$

The wavevector has cancelled: long waves strain the crystal less per unit displacement, but their thermal displacement is larger. All angular dependence of the scattering now sits in $G$.

## The rate

The golden rule with (3) and (5) reads

$$W=2\pi\,\frac{\Xi^2k_BT}{c_l}\int\frac{d^3k'}{(2\pi)^3}\,G(\theta)\,\delta(E'-E)=\frac{2\pi\Xi^2k_BT}{c_l}\,g(E)\,F, \tag{6}$$

where $g$ is the density of states per volume for one spin. One spin is correct because the interaction does not flip it. From $k^2=2m\gamma$ we have $k\,dk=m(1+2x)\,dE$, so

$$g=\frac{k^2}{2\pi^2}\frac{dk}{dE}=\frac{mk(1+2x)}{2\pi^2}=\frac{(2m)^{3/2}\sqrt\gamma\,(1+2x)}{4\pi^2}. \tag{7}$$

The last form uses $m\sqrt{2m}=(2m)^{3/2}/2$. Inserting (7) in (6) gives (1).

The elastic limit was tested against a sum over individual phonons that keeps the Bose occupation and the energy exchange. With the sound speed reduced a hundredfold at fixed $c_l$, that sum agreed with (1) to better than one part in $10^5$ at all four energies tabulated below, with and without overlap.

## Why omitting the overlap overestimates the rate

Subtracting (4) from one,

$$1-F=\frac{(1+4x+4x^2)-(1+2x+\tfrac43x^2)}{(1+2x)^2}=\frac{2x+\tfrac83x^2}{(1+2x)^2}. \tag{8}$$

This is positive for every $x>0$ and zero at $x=0$. Hence $W_0>W$ at any finite energy.

The error also grows steadily. Writing $F=A^2+(1-A)^2/3$ gives $dF/dA=(8A-2)/3$, which is positive because $A>1/2$. From (2), $dA/dx=-1/(1+2x)^2<0$. So $F$ falls monotonically with energy. Its limits give

$$\frac1F=1+2x-\tfrac43x^2+\dots\quad(x\ll1),\qquad \frac1F\to3\quad(x\to\infty).$$

The second limit belongs to the model; a real band leaves the Kane form long before it is reached.

The comparison changes if the reference is a parabolic band with the same $m$ and $\Xi$. Its rate $W_{\rm par}$ follows from (1) with $\alpha=0$, and

$$\frac{W}{W_{\rm par}}=\sqrt{1+x}\;\frac{1+2x+\tfrac43x^2}{1+2x}>1,\qquad \frac{W}{W_{\rm par}}\simeq1+\frac x2\quad(x\ll1).$$

To first order, the overlap factor $1-2x$ cancels the factor $1+2x$ that the Kane band adds to the density of states, and the $x/2$ from $\sqrt\gamma$ is left. Correcting the density of states but not the overlap gives $W_0/W_{\rm par}\simeq1+5x/2$. At small $x$ this is further from $W$ than the parabolic rate is.

## Momentum relaxation and choice of the final angle

Since $G$ favours small angles, the out-scattering rate is not the momentum relaxation rate. The latter weights each event with the fractional loss of forward momentum, $1-\cos\theta$:

$$F_m=\langle G(1-\cos\theta)\rangle=A^2+\frac{C^2}{3}-\frac{2AC}{3}=\frac{1+\tfrac43x+\tfrac23x^2}{(1+2x)^2}. \tag{9}$$

The new term comes from $2AC\langle\cos^2\theta\rangle$. The momentum relaxation rate is $W_0F_m$, which lies below $W=W_0F$. A mobility calculation needs $F_m$; a free-flight time needs $F$.

In a Monte Carlo calculation, $\mu=\cos\theta$ has the probability density $(A+C\mu)^2/(2F)$ on $-1\le\mu\le1$. Integrating from $-1$ to $\mu$ and setting the result equal to a uniform random number $R$ between 0 and 1 gives

$$\mu=\frac{\left[\beta^3+R(1-\beta^3)\right]^{1/3}-A}{C},\qquad \beta=A-C=\frac1{1+2x}.$$

For very small $x$ this form loses digits, and its limit $\mu=2R-1$ should be used.

Rejection avoids the division. Draw $\mu$ uniformly and accept it with probability $G$, which never exceeds one. There are two consistent ways to use it:

- Generate events at the rate $W$ and redraw $\mu$ until a value is accepted.
- Generate events at the rate $W_0$ and draw once. If the value is rejected, leave the electron's state unchanged.

In the second scheme the mean acceptance is $F$, so the real events occur at the rate $W$. Generating events at the rate $W$ and also leaving rejected electrons unchanged would count the overlap twice.

## Spin-orbit splitting

Let the split-off band lie $\Delta$ below the valence edge. The $p$ functions with spin then separate into total angular momentum $j=3/2$ and $j=1/2$. The coupling $P$ takes an $s$ state with spinor $\chi$ into the vector $\hat k_i\chi$. The projector on $j=1/2$ acts on a vector of spinors as $v_i\to\sigma_i(\boldsymbol\sigma\cdot\mathbf v)/3$, so the two parts are

$$h_i=\tfrac13\sigma_i(\boldsymbol\sigma\cdot\hat{\mathbf k})\chi,\qquad t_i=\hat k_i\chi-h_i ,$$

with squared norms $1/3$ and $2/3$. In the eigenstate they are multiplied by factors proportional to $1/(E+E_g+\Delta)$ and $1/(E+E_g)$. Call the resulting weights $w_{1/2}$ and $w_{3/2}$, with $C=w_{1/2}+w_{3/2}$.

Using $(\boldsymbol\sigma\cdot\hat{\mathbf k}')(\boldsymbol\sigma\cdot\hat{\mathbf k})=\cos\theta+i\boldsymbol\sigma\cdot(\hat{\mathbf k}'\times\hat{\mathbf k})$, the overlap becomes a matrix in spin space:

$$M=A+C\cos\theta+is\,\boldsymbol\sigma\cdot(\hat{\mathbf k}'\times\hat{\mathbf k}),\qquad s=w_{1/2}-\tfrac12w_{3/2}.$$

Summing over final spin gives $M^\dagger M=(A+C\cos\theta)^2+s^2\sin^2\theta$. With $\langle\sin^2\theta\rangle=2/3$,

$$F=A^2+\frac{C^2}{3}+\frac{2s^2}{3}. \tag{10}$$

For $\Delta=0$ the weights are in the ratio of the norms, $s=0$, and (4) returns. For $\Delta\to\infty$, $w_{1/2}=0$ and $s=-C/2$, so $F=A^2+C^2/2$. In between, $|s|\le C/2$, hence $F\le A^2+C^2/2<(A+C)^2=1$. The overestimate therefore survives any splitting, though its size changes. The weights in (10) are those of the split band; at finite $\Delta$ they differ from (2).

## Unequal shifts of the $s$ and $p$ functions

Return to $\Delta=0$ and let the dilation shift the $p$ functions by $r\Xi$ instead of $\Xi$. The amplitude is then $A+rC\cos\theta$, and the factor becomes $A^2+r^2C^2/3$. It stays below one as long as

$$r^2<\frac{3(1-A^2)}{C^2}=\frac{3(1+A)}{C}=9+\frac6x .$$

The middle step uses $1-A=C$. For $|r|\le3$ the condition holds at every energy. A sufficiently large $|r|$ would reverse the conclusion, so the equal shift is a real assumption, but a wide range of $r$ leaves the sign of the error in $W$ unchanged. Momentum relaxation is more sensitive: (9) becomes $F_m=A^2+r^2C^2/3-2rAC/3$, which lies above $F$ for $r<0$, when large angles are favoured, and exceeds one at $x=0.565$ already for $r=-2.5$.

## Worked example: a thick InAs layer at 300 K

The inputs are numbers chosen for the example. They are of the size found in InAs but are not reference data, and digits beyond the second serve only to make the arithmetic reproducible: $E_g=0.354$ eV, $m=0.023$ electron masses, $\Xi=5.1$ eV and $c_l=99.8$ GPa. The last is the average over directions of the longitudinal constant of a cubic crystal, $c_{11}+\tfrac25(c_{12}+2c_{44}-c_{11})$, with $c_{11}$, $c_{12}$ and $c_{44}$ set to 83, 45 and 40 GPa. The thermal energy is $k_BT=0.02585$ eV.

At $E=0.2$ eV, $x=0.2\times2.825=0.565$ and $\gamma=0.2\times1.565=0.313$ eV. The weights are $A=1.565/2.130=0.735$ and $C=0.565/2.130=0.265$, so

$$F=0.7347^2+\frac{0.2653^2}{3}=0.540+0.023=0.563 .$$

For the rate, $c_l=99.8$ GPa is $623$ eV/nm³, so $k_BT/c_l=4.15\times10^{-5}$ nm³. The one-spin density of states is $g=0.01416$ eV⁻¹nm⁻³. With $\hbar=6.582\times10^{-16}$ eV s restored in (6),

$$W_0=\frac{2\pi}{\hbar}(5.1)^2(4.15\times10^{-5})(0.01416)\ \text{eV}=1.46\times10^{11}\ \text{s}^{-1},$$

$$W=0.563\,W_0=8.2\times10^{10}\ \text{s}^{-1}.$$

Omitting the overlap makes the rate 78% too large relative to $W$. The energy dependence, with all other inputs held fixed, is

| $E$ (eV) | $F$ | $1/F$ | $W$ (ns⁻¹) | $W_0$ (ns⁻¹) |
|---|---|---|---|---|
| 0.039 | 0.831 | 1.20 | 25.7 | 31.0 |
| 0.100 | 0.682 | 1.47 | 46.8 | 68.6 |
| 0.200 | 0.563 | 1.78 | 82.2 | 145.9 |
| 0.300 | 0.503 | 1.99 | 123.5 | 245.6 |

The first energy is $\tfrac32k_BT$. Even there the error is 20%, because the small gap makes $x=0.11$. At 0.3 eV it is a factor of two. For momentum relaxation at 0.2 eV, $F_m=0.433$, and isotropic scattering at the rate $W_0$ would be too strong by a factor of 2.3.

## The model beside real InAs layers

The elastic approximation is very good here. The largest phonon energy at 0.2 eV is 2.4 meV, and the full phonon sum changes $W$ by less than 0.01% at both 0.039 and 0.2 eV. The band model matters more. With $\Delta=0.39$ eV and the free-electron term included, and the edge mass held at 0.023, $F$ rises to 0.597 and the density of states falls by 13%. The rate is then 8% below (1), and the overestimate from omitting the overlap is a factor of 1.68 instead of 1.78. These shifts depend on fitting $P$ to the mass, which gives a Kane energy (twice the electron mass times $P^2$) of 18 eV. With 21.5 eV and a remote-band term in the $s$ function holding the edge mass fixed, $F$ is about 0.54, the density of states is 5% above (7), and the rate is about equal to (1). If the $p$ functions did not shift at all, $F$ would be 0.540 in the simple band; reversing the inequality at this energy would take $|r|>4.4$. Elastic anisotropy, with all three acoustic branches included, raises the directionally averaged rate by about 3%. Screening at $10^{16}$ cm⁻³ is weak for large-angle events: the squared ratio of the screening wavevector to $2k$ is 0.0006 at 0.2 eV. Debye screening of the whole coupling would lower $W$ by about 1% there and by about 5% at 0.039 eV. The largest correction comes from the shear deformation potentials of the $p$ functions, because a longitudinal wave is a uniaxial strain. With a conduction potential of $-5.1$ eV, a valence dilation potential of $\pm1$ eV and shear potentials $b=-1.8$ and $d=-3.6$ eV, values of the size quoted for InAs, the factor multiplying $W_0$ at 0.2 eV drops to about 0.34 in the simple band and about 0.40 with spin-orbit splitting. The overestimate is then a factor of 2.5 to 3, and the momentum factor comes within about 12% of it, so the preference for small angles largely disappears. The sign of the error survives, but the values of $F$ and $F_m$ in the example belong to the equal-shift model and not to InAs. Piezoelectric coupling has not been sized.

Two features of real layers can matter far more. First, acoustic scattering is a minor channel in this example. With a 30 meV optical phonon and the high-frequency and static dielectric constants set to 12.3 and 15.1 for this estimate, the polar optical rate at 0.2 eV, calculated without screening, is $6.7\times10^{12}$ s⁻¹, about 80 times $W$. Static screening at $10^{16}$ cm⁻³ would lower it by about 8%, but the static limit overstates the effect: the plasmon energy, about 6 meV, is far below the phonon energy, and screening evaluated at the phonon frequency changes the rate by less than 1%. Equation (1) is thus a partial rate, and at 0.2 eV correcting its overlap alters the sum of these two rates by about one percent. The effect on momentum relaxation is larger, because polar scattering favours small angles. With each event weighted by its fractional loss of forward momentum, the unscreened polar rate at 0.2 eV is about 27 times the acoustic one, and the overlap correction alters the sum by about 5%. Second, the three-dimensional density of states requires a thick layer. Many transverse levels must lie below the electron energy. Between hard walls 100 nm apart the lowest level lies 1.6 meV above the band edge, and 5 to 18 levels lie below the energies in the table; the density of states is then within 10% of (7) at those four energies. Between them it falls up to 17% below (7), just before a new level opens. The rate follows this less closely, since scattering within a level carries a form factor 3/2 relative to scattering between levels; without the Bloch overlap it stays within about 9% of the bulk value over this range. At 10 nm the lowest level lies 122 meV above the band edge, comparable with the electron energies considered here, and (1) must be replaced by a rate for scattering within and, where more than one level is accessible, between subbands.

## Computed values

```
InAs layer, rough typical inputs
temperature 300 K, kT 0.02585 eV
gap 0.354 eV, alpha 2.825 1/eV
edge mass 0.023 electron masses
dilation energy Xi 5.10 eV
C11, C12, C44: 83, 45, 40 GPa
density 5680 kg/m3
averaged c_l 99.8 GPa, sound speed 4192 m/s
Main case: E 0.20 eV, x = alpha E 0.5650
gamma(E) 0.3130 eV, k 0.4347 1/nm
s weight 0.7347, p weight 0.2653
overlap at 0 deg 1.0000
overlap at 90 deg 0.5399
overlap at 180 deg 0.2204
state density 0.01416 1/(eV nm3), one spin
Table: E (eV), x, F, 1/F, F_m
  0.0388  0.1095  0.8311  1.2033  0.7765
  0.1000  0.2825  0.6824  1.4653  0.5838
  0.2000  0.5650  0.5633  1.7752  0.4334
  0.3000  0.8475  0.5029  1.9884  0.3592
Table: E (eV), rate with overlap, rate without (1/ns)
  0.0388  25.73  30.96
  0.1000  46.82  68.61
  0.2000  82.18  145.89
  0.3000  123.53  245.62
main rate with overlap 8.218e+10 1/s
main rate without overlap 1.459e+11 1/s
Neglected effects at the main energy
phonon energy at q = 2k: 2.40 meV
energy exchange changes rate at 0.0388 eV by -0.008 %
energy exchange changes rate at 0.2000 eV by -0.002 %
spin-orbit splitting used 0.39 eV
F with splitting and free-electron term 0.5967, 1/F 1.6760
state density ratio, that model to Kane 0.8691
rate ratio, that model to Kane 0.9205
F if p functions do not shift 0.5399
p/s shift ratio that would cancel the effect 4.429
elastic anisotropy multiplies rate by 1.0313
c_l/C11, rate factor for q along [100] 1.2024
screening (q_D/2k)^2 at 1e+16 1/cm3: 0.00061
lowest film level, 10 nm hard walls: 121.67 meV
lowest film level, 100 nm hard walls: 1.63 meV
polar inputs: 30 meV, eps 12.3 and 15.1
polar optical rate 6.700e+12 1/s
polar to acoustic rate ratio 81.5
```
